\section*{Worked problem: variational bounds on the resistivity of a model aluminium melt}

The Kohler--Ziman principle turns any reasonable guess for the electron distribution into an upper bound on resistivity. Here it is derived, then applied to a free-electron model of liquid aluminium in which the ions scatter through a structure factor.

\subsection*{Problem}

The melt is a model: its parameters are assumed, and all results belong to the model. It has an assumed number \(Z\) = 3 of conduction electrons per ion, an assumed ion density \(n_i\) = 53 nm\(^{-3}\), and a given temperature \(T\) = 1000 K. Electrons have the free mass \(m\) and charge \(-e\).

Each ion has an empty-core potential: zero inside an assumed core radius \(r_c\) = 0.06 nm, and \(-Ze^2/(4\pi\varepsilon_0 r)\) outside. Thomas--Fermi screening is assumed.

The static structure factor for \(N\) ions at positions \(\mathbf R_j\) is
\begin{equation}
S(q)=\frac1N\left\langle\left|\sum_j e^{-i\mathbf q\cdot\mathbf R_j}\right|^2\right\rangle ,\qquad q\neq0 .
\end{equation}
Made-up diffraction readings \(S_n\) are given at \(q=2k_Fy_n\), with \(y_n=n/10\) and \(k_F\) the Fermi wavenumber:

\begin{center}
\begin{tabular}{c|cccccccccc}
\(n\) & 1 & 2 & 3 & 4 & 5 & 6 & 7 & 8 & 9 & 10\\ \hline
\(S_n\) & 0.020 & 0.025 & 0.040 & 0.070 & 0.150 & 0.300 & 0.900 & 2.400 & 1.600 & 1.000
\end{tabular}
\end{center}

In the integrals over \(y=q/2k_F\), the integrand is taken as linear between neighbouring grid points, including \(y=0\).

\begin{enumerate}
\item Derive the upper bound on the resistivity \(\rho\) and its equality condition.
\item Evaluate it for the trial function \(\Phi=\cos\theta\), where \(\theta\) is the angle between the wavevector \(\mathbf k\) and the \(x\) axis.
\item Find the bound given by the poorer guess \(\Phi=\cos^3\theta\).
\item Bound the electronic thermal resistivity \(1/\kappa\) at zero electric current.
\end{enumerate}

\subsection*{Solution 1: the bound}

The ions are static, so scattering is elastic, and its rate \(W_{\mathbf k\mathbf k'}\) is symmetric. Write the occupation as
\begin{equation}
f=f_0+\Phi\left(-\frac{\partial f_0}{\partial E}\right),
\end{equation}
where \(f_0\) is the Fermi function and \(E\) the electron energy. For a volume \(\Omega\), define
\begin{align}
\langle A,B\rangle&=\frac{2}{\Omega}\sum_{\mathbf k}A_{\mathbf k}B_{\mathbf k},\\
(P\Phi)_{\mathbf k}&=\left(-\frac{\partial f_0}{\partial E}\right)\sum_{\mathbf k'}W_{\mathbf k\mathbf k'}(\Phi_{\mathbf k}-\Phi_{\mathbf k'}),\\
X_{\mathbf k}&=-e v_x\left(-\frac{\partial f_0}{\partial E}\right).
\end{align}
The factor 2 counts spin; the sum over \(\mathbf k'\) runs over one spin, because scattering conserves spin.

In a uniform field \(F\) along \(x\), the linearised Boltzmann equation is \(P\Phi=FX\), and the current density is \(\langle\Phi,X\rangle\). Let \(\Phi_0\) solve \(P\Phi_0=X\). Then the conductivity is
\begin{equation}
\sigma=\frac1\rho=\langle\Phi_0,X\rangle=\langle\Phi_0,P\Phi_0\rangle .
\end{equation}

Because \(W\) is symmetric and connects equal energies, \(P\) is symmetric, and
\begin{equation}
\langle\Phi,P\Phi\rangle=\frac1\Omega\sum_{\mathbf k,\mathbf k'}\left(-\frac{\partial f_0}{\partial E}\right)W_{\mathbf k\mathbf k'}(\Phi_{\mathbf k}-\Phi_{\mathbf k'})^2\ge0 .
\end{equation}
Apply this to \(D=\Phi-s\Phi_0\) with \(s=\langle\Phi,X\rangle/\sigma\):
\begin{equation}
0\le\langle D,PD\rangle=\langle\Phi,P\Phi\rangle-\frac{\langle\Phi,X\rangle^2}{\sigma}.
\end{equation}
For every trial function that carries current, \(\langle\Phi,X\rangle\ne0\), division gives
\begin{equation}
\boxed{\;\rho\le\frac{\langle\Phi,P\Phi\rangle}{\langle\Phi,X\rangle^2}\;}
\label{eq:bound}
\end{equation}

Equality holds exactly when \(\langle D,PD\rangle=0\), which means \(D_{\mathbf k}=D_{\mathbf k'}\) wherever scattering connects two states. Thus \(\Phi\) is a multiple of \(\Phi_0\), up to an added function with \(PD=0\). Such an addition carries no current, since \(\langle D,X\rangle=\langle PD,\Phi_0\rangle=0\).

\subsection*{Solution 2: the Ziman resistivity}

\textbf{Electron gas.} With \(n_e=Zn_i\) and both spins counted in the density of states \(g\),
\begin{equation}
k_F=(3\pi^2n_e)^{1/3},\quad E_F=\frac{\hbar^2k_F^2}{2m},\quad v_F=\frac{\hbar k_F}{m},\quad g=\frac{mk_F}{\pi^2\hbar^2}=\frac{3n_e}{2E_F}.
\end{equation}
This gives \(k_F\) = 16.8 nm\(^{-1}\) and \(E_F\) = 10.7 eV. From here on, the electron gas is treated as degenerate: speed, density of states and scattering rates take their values at \(E_F\), and the chemical potential equals \(E_F\).

\textbf{Ion potential.} The Fourier transform of the empty-core potential is \(-(Ze^2/\varepsilon_0q^2)\cos(qr_c)\). Dividing by the Thomas--Fermi dielectric function \(1+k_s^2/q^2\), with \(k_s^2=e^2g/\varepsilon_0\), gives
\begin{equation}
U(q)=-\frac{Ze^2}{\varepsilon_0}\frac{\cos(qr_c)}{q^2+k_s^2}
=-\frac{2E_F}{3n_i}\,u(y),\qquad
u(y)=\frac{\cos(2k_Fr_cy)}{1+(4k_F^2/k_s^2)y^2}.
\end{equation}
Here \(2k_Fr_c\) = 2.01 and \(4k_F^2/k_s^2\) = 2.79, both without units.

\textbf{Scattering rates.} The golden rule with plane waves gives
\begin{equation}
W_{\mathbf k\mathbf k'}=\frac{2\pi}{\hbar}\frac{n_i}{\Omega}S(q)U(q)^2\,\delta(E_{\mathbf k}-E_{\mathbf k'}),\qquad q=|\mathbf k-\mathbf k'| .
\end{equation}
This rate depends on direction through the scattering angle \(\Theta\) alone. Let \(c=\cos\theta\), and let \(P_l\) with a subscript denote a Legendre polynomial. By the addition theorem, averaging \(P_l(c')\) over the azimuth about \(\mathbf k\) gives \(P_l(c)P_l(\cos\Theta)\). Each \(P_l(c)\) is therefore relaxed at its own rate:
\begin{equation}
P\,P_l(c)=\left(-\frac{\partial f_0}{\partial E}\right)\frac{P_l(c)}{\tau_l}.
\end{equation}
With \(y=\sin(\Theta/2)\), so that \(\cos\Theta=1-2y^2\), the average over solid angle becomes \(\int_0^1 2y\,dy\). The density of final states for one spin is \(g/2\). Hence
\begin{equation}
\frac1{\tau_l}=\frac{n_imk_F}{\pi\hbar^3}\int_0^1 2y\,[1-P_l(1-2y^2)]\,S\,U^2\,dy
=\frac{2\pi Z}{3}\frac{E_F}{\hbar}J_l ,
\end{equation}
where
\begin{equation}
J_l=\int_0^1K_l(y)S\,u^2\,dy,\quad K_1=4y^3,\quad K_3=24y^3-60y^5+40y^7 .
\end{equation}

\textbf{Trial function.} Insert \(\Phi=c\) into \eqref{eq:bound}. The averages over the Fermi sphere give
\begin{equation}
\langle c,Pc\rangle=\frac{g}{3\tau_1},\qquad \langle c,X\rangle=-\frac{ev_Fg}{3}.
\end{equation}
The trial function is proportional to the solution \(\Phi_0=-ev_F\tau_1c\), so the bound is attained:
\begin{equation}
\rho=\frac{3}{e^2v_F^2g\tau_1}=\frac{m}{n_ee^2\tau_1}
=\frac{3\pi n_i}{\hbar e^2v_F^2}\int_0^1 4y^3S\,U^2\,dy .
\end{equation}
The last form is the Ziman formula.

\textbf{Numbers.} Let \(G_{l,n}=K_l(y_n)S_nu(y_n)^2\). The integrand vanishes at \(y=0\), so linear interpolation gives
\begin{equation}
J_l=\frac1{10}\left(\sum_{n=1}^{9}G_{l,n}+\frac12G_{l,10}\right).
\end{equation}

\begin{center}
\begin{tabular}{cccc}
\(n\) & \(u(y_n)\) & \(G_{1,n}\) & \(G_{3,n}\)\\ \hline
1 & 0.9533 & 0.00007 & 0.00043\\
2 & 0.8279 & 0.00055 & 0.00297\\
3 & 0.6583 & 0.00187 & 0.00886\\
4 & 0.4797 & 0.00412 & 0.01590\\
5 & 0.3157 & 0.00747 & 0.02149\\
6 & 0.1778 & 0.00819 & 0.01553\\
7 & 0.0686 & 0.00581 & 0.00611\\
8 & -0.0137 & 0.00092 & 0.00046\\
9 & -0.0728 & 0.02471 & 0.01015\\
10 & -0.1126 & 0.05071 & 0.05071
\end{tabular}
\end{center}

The sums are \(J_1\) = 0.00791 and \(J_3\) = 0.01072. They give \(\tau_1\) = 1.24 fs and \(\tau_3\) = 0.913 fs. The resistivity of the model melt is
\begin{equation}
\rho=\frac{m}{n_ee^2\tau_1}=180\ \Omega\,\mathrm{nm},
\end{equation}
where \(10\ \Omega\,\mathrm{nm}=1\ \mu\Omega\,\mathrm{cm}\).

\subsection*{Solution 3: the price of a poorer guess}

Consider \(\Phi=P_1(c)+bP_3(c)\) with a real number \(b\). The \(P_3\) part carries no current, because it is orthogonal to \(v_x=v_Fc\) on the Fermi sphere. It does add to the numerator:
\begin{equation}
\langle\Phi,P\Phi\rangle=\frac{g}{3\tau_1}+\frac{b^2g}{7\tau_3}.
\end{equation}
The bound is therefore
\begin{equation}
\rho_b=\rho\left(1+\frac{3b^2}{7}\frac{\tau_1}{\tau_3}\right),
\end{equation}
which is smallest at \(b=0\).

The guess \(c^3=\tfrac35P_1(c)+\tfrac25P_3(c)\) has \(b=2/3\), since an overall factor cancels in \eqref{eq:bound}. Using \(\tau_1/\tau_3=J_3/J_1\),
\begin{equation}
\rho_{\rm guess}=\rho\left(1+\frac{4}{21}\frac{J_3}{J_1}\right)
=227\ \Omega\,\mathrm{nm}.
\end{equation}
This lies above \(\rho\) by 25.8 percent. If two trial functions are compared, the one with the lower bound is therefore the closer estimate of \(\rho\).

\subsection*{Solution 4: thermal resistivity}

Let \(\zeta\) be the chemical potential, and let \(F\) now include its gradient: \(F\) is the electric field plus \((1/e)\,d\zeta/dx\). The heat-current driving term is
\begin{equation}
Y_{\mathbf k}=(E-\zeta)v_x\left(-\frac{\partial f_0}{\partial E}\right),
\end{equation}
and the heat current density is \(\langle\Phi,Y\rangle\). With \(H=-dT/dx\), the Boltzmann equation reads
\begin{equation}
P\Phi_s=FX+\frac HT\,Y .
\end{equation}
Zero electric current requires \(\langle\Phi_s,X\rangle=0\), and then \(\langle\Phi_s,Y\rangle=\kappa H\). Thus \(\langle\Phi_s,P\Phi_s\rangle=\kappa H^2/T\).

Restrict the trial functions to those with \(\langle\Phi,X\rangle=0\). The term in \(F\) then drops out of \(\langle\Phi,P\Phi_s\rangle=(H/T)\langle\Phi,Y\rangle\), and the Cauchy--Schwarz inequality for \(P\) gives
\begin{equation}
\boxed{\;\frac1\kappa\le\frac{T\,\langle\Phi,P\Phi\rangle}{\langle\Phi,Y\rangle^2},\qquad \langle\Phi,X\rangle=0,\quad \langle\Phi,Y\rangle\ne0\;}
\end{equation}

Take \(\Phi=(E-\zeta)c\). Its electric current vanishes because \(E-\zeta\) is odd about the chemical potential. With
\begin{equation}
\int(E-\zeta)^2\left(-\frac{\partial f_0}{\partial E}\right)dE=\frac{\pi^2}{3}(k_BT)^2 ,
\end{equation}
the two averages are
\begin{equation}
\langle\Phi,P\Phi\rangle=\frac{g}{3\tau_1}\frac{\pi^2}{3}(k_BT)^2,\qquad
\langle\Phi,Y\rangle=\frac{gv_F}{3}\frac{\pi^2}{3}(k_BT)^2 .
\end{equation}
Under the stated premises this trial function is proportional to the solution \(\Phi_s=(H/T)v_F\tau_1(E-\zeta)c\) with \(F=0\), so equality holds:
\begin{equation}
\frac1\kappa=\frac{\rho}{LT},\qquad L=\frac{\pi^2k_B^2}{3e^2}.
\end{equation}
At 1000 K this is \(1/\kappa\) = 0.00738 K\,m/W, or \(\kappa\) = 135 W/(m\,K), for the electrons of the model melt.